# Minimax Switching Barriers on a Two-Mode Energy Grid by Union-Find: test program

```python
"""Minimax barrier on a gridded two-mode energy surface by union-find.

Result under test: when nodes are added in rising energy, the node that first
connects two wells has the energy min over paths of (max energy on the path).
p: polar mode amplitude, s: antipolar mode amplitude (both dimensionless).
Energies are in meV per formula unit (f.u.) of a test model with rough
HfO2-like scales:
E = (1-p^2)^2 (T + c p^2) + K (s-p^3)^2 / 2 - force*p + quad*p^2.
The s*p^3 coupling is chosen for the test and is not that of hafnia, where a
translation of the tetragonal lattice reverses the antipolar mode along the
polar axis, so that an energy in p and that mode alone must be even in s.
force: polarization times volume times field; quad: an optional correction.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.ndimage import label

T_HEIGHT, C_SHAPE, K_STIFF = 80.0, 400.0, 400.0   # meV per f.u.
POLARIZATION = 50.0        # uC/cm2
VOLUME = 0.033             # nm3 per f.u.
FIELD = 3.0                # MV/cm
MEV = 1e-3 * const.e
FORCE_PER_FIELD = POLARIZATION * 1e-2 * VOLUME * 1e-27 * 1e8 / MEV


def energy(p, s, force=0.0, quad=0.0):
    return ((1 - p**2)**2 * (T_HEIGHT + C_SHAPE * p**2)
            + K_STIFF * (s - p**3)**2 / 2 - force * p + quad * p**2)


P, S, F, Q = sp.symbols("p s f q")
expression = energy(P, S, F, Q)
slopes = [sp.diff(expression, v) for v in (P, S)]
gradient = sp.lambdify((P, S, F, Q), slopes, "numpy")
hessian = sp.lambdify((P, S, F, Q), sp.hessian(expression, (P, S)), "numpy")


def find(parent, i):
    while parent[i] != i:
        parent[i] = parent[parent[i]]
        i = parent[i]
    return i


def connect_wells(values, start, goal):
    """Return level, last node, nodes added, forest edges, component counts."""
    rows, cols = values.shape
    parent, size = [-1] * values.size, [1] * values.size
    forest, components = [], []
    order = np.argsort(values, axis=None, kind="stable").tolist()
    for added, node in enumerate(order, 1):
        parent[node] = node
        r, c = divmod(node, cols)
        neighbours = []
        if r > 0:
            neighbours.append(node - cols)
        if r < rows - 1:
            neighbours.append(node + cols)
        if c > 0:
            neighbours.append(node - 1)
        if c < cols - 1:
            neighbours.append(node + 1)
        for other in neighbours:
            if parent[other] < 0:
                continue
            a, b = find(parent, node), find(parent, other)
            if a != b:
                if size[a] < size[b]:
                    a, b = b, a
                parent[b] = a
                size[a] += size[b]
                forest.append((node, other))
        components.append(added - len(forest))
        if parent[start] >= 0 and parent[goal] >= 0:
            if find(parent, start) == find(parent, goal):
                return values.flat[node], node, added, forest, components
    raise ValueError("wells are not connected")


def forest_path(forest, start, goal):
    links = {}
    for a, b in forest:
        links.setdefault(a, []).append(b)
        links.setdefault(b, []).append(a)
    previous, stack = {start: None}, [start]
    while stack:
        node = stack.pop()
        for other in links.get(node, []):
            if other not in previous:
                previous[other] = node
                stack.append(other)
    path = [goal]
    while path[-1] != start:
        path.append(previous[path[-1]])
    return path[::-1]


def enumerate_level(values, start, goal):
    """Minimax level from the definition: visit every simple path."""
    rows, cols = values.shape
    best = [np.inf]

    def walk(node, seen, highest):
        highest = max(highest, values.flat[node])
        if node == goal:
            best[0] = min(best[0], highest)
            return
        r, c = divmod(node, cols)
        for i, j in ((r + 1, c), (r - 1, c), (r, c + 1), (r, c - 1)):
            if 0 <= i < rows and 0 <= j < cols and i * cols + j not in seen:
                walk(i * cols + j, seen | {i * cols + j}, highest)

    walk(start, {start}, -np.inf)
    return best[0]


def threshold_level(values, start, goal):
    """Minimax level by bisection on labelled sublevel sets."""
    levels = np.unique(values)
    low, high = 0, len(levels) - 1
    while low < high:
        middle = (low + high) // 2
        marks = label(values <= levels[middle])[0].ravel()
        if marks[start] > 0 and marks[start] == marks[goal]:
            high = middle
        else:
            low = middle + 1
    return levels[low]


def make_grid(h, shift=(0.37, 0.61)):
    p = np.arange(-1.4 + shift[0] * h, 1.4, h)
    s = np.arange(-1.6 + shift[1] * h, 1.6, h)
    return np.meshgrid(p, s, indexing="ij")


def lowest_node(values, mask):
    return int(np.argmin(np.where(mask, values, np.inf)))


def polish(point, force, quad):
    x = np.array(point, dtype=float)
    for _ in range(40):
        step = np.linalg.solve(np.array(hessian(*x, force, quad), float),
                               np.array(gradient(*x, force, quad), float))
        x = x - step
        if np.max(np.abs(step)) < 1e-13:
            break
    assert np.max(np.abs(gradient(*x, force, quad))) < 1e-8
    return x, np.linalg.eigvalsh(np.array(hessian(*x, force, quad), float))


def search(field=0.0, quad=0.0, h=0.01):
    force = field * FORCE_PER_FIELD
    p, s = make_grid(h)
    values = energy(p, s, force, quad)
    start, goal = lowest_node(values, p < -0.7), lowest_node(values, p > 0.7)
    level, node, added, forest, _ = connect_wells(values, start, goal)
    node_xy = np.array([p.flat[node], s.flat[node]])
    saddle, saddle_eig = polish(node_xy, force, quad)
    well, well_eig = polish((p.flat[start], s.flat[start]), force, quad)
    assert saddle_eig[0] < 0 < saddle_eig[1] and well_eig[0] > 0
    assert np.linalg.norm(saddle - node_xy) < 3 * h
    top = energy(*saddle, force, quad)
    return dict(p=p, s=s, values=values, start=start, goal=goal, level=level,
                node=node_xy, added=added, forest=forest, saddle=saddle,
                saddle_eig=saddle_eig, well=well, well_eig=well_eig, top=top,
                barrier=top - energy(*well, force, quad))


def valley_polynomial(force=0.0, quad=0.0):
    return (Polynomial([1, 0, -1])**2 * Polynomial([T_HEIGHT, 0, C_SHAPE])
            + Polynomial([0, -force, quad]))


def real_roots(poly):
    roots = poly.roots()
    return np.sort(roots[np.abs(roots.imag) < 1e-8].real)


def valley_barrier(field=0.0, quad=0.0):
    curve = valley_polynomial(field * FORCE_PER_FIELD, quad)
    heights = curve(real_roots(curve.deriv()))
    return np.max(heights[1:-1]) - heights[0]


# Small grids: definition by enumeration, including equal energies.
rng = np.random.default_rng(7)
for _ in range(100):
    small = rng.integers(0, 8, (3, 3)).astype(float)
    result = connect_wells(small, 6, 8)
    assert result[0] == enumerate_level(small, 6, 8)
    assert max(small.flat[i] for i in forest_path(result[3], 6, 8)) == result[0]
for _ in range(10):
    noise = rng.random((40, 40))
    assert connect_wells(noise, 0, 1599)[0] == threshold_level(noise, 0, 1599)

hand = np.array([[5, 2, 6], [4, 7, 3], [0, 8, 1]], dtype=float)
hand_level, _, _, hand_forest, hand_components = connect_wells(hand, 6, 8)
hand_path = [int(hand.flat[i]) for i in forest_path(hand_forest, 6, 8)]
hand_bound = np.max(np.min(hand, axis=0))
assert hand_level == enumerate_level(hand, 6, 8) and hand_bound < hand_level
print("hand grid rows:", hand.astype(int).tolist())
print("hand sets after each addition:", hand_components)
print("hand path energies:", hand_path)
print(f"hand minimax level: {hand_level:.0f}; column bound: {hand_bound:.0f}")

# Zero-field surface, path and exact valley reference.
zero = search()
assert zero["level"] == threshold_level(zero["values"], zero["start"], zero["goal"])
assert abs(zero["barrier"] - valley_barrier()) < 1e-7
x_saddle = (C_SHAPE - 2 * T_HEIGHT) / (3 * C_SHAPE)
assert abs(zero["saddle"][0]**2 - x_saddle) < 1e-9
path = forest_path(zero["forest"], zero["start"], zero["goal"])
path_p, path_s = zero["p"].flat[path], zero["s"].flat[path]
steps = np.abs(np.diff(path_p)) + np.abs(np.diff(path_s))
assert np.allclose(steps, 0.01) and np.max(energy(path_p, path_s)) == zero["level"]
path_excess = np.max(energy(path_p, path_s) - energy(path_p, path_p**3))
line = np.linspace(-1, 1, 20001)
straight = np.max(energy(line, line))
assert straight > zero["barrier"]
print(f"T, c, K: {T_HEIGHT:.0f}, {C_SHAPE:.0f}, {K_STIFF:.0f} meV/f.u.")
print(f"polarization: {POLARIZATION:.0f} uC/cm2; volume: {VOLUME:.3f} nm3/f.u.")
print(f"grid spacing: 0.01; nodes: {zero['values'].size}; added: {zero['added']}")
print(f"zero-field grid level: {zero['level']:.4f} meV/f.u.")
print(f"zero-field bottleneck node p, s: {zero['node'][0]:.4f}, {zero['node'][1]:.4f}")
print(f"zero-field saddle p, s: {zero['saddle'][0]:.4f}, {zero['saddle'][1]:.4f}")
print(f"zero-field barrier: {zero['barrier']:.4f} meV/f.u.")
print(f"zero-field barrier: {zero['barrier'] * const.e * const.N_A * 1e-6:.2f} kJ/mol")
print(f"straight-line barrier: {straight:.2f} meV/f.u.")
print(f"forest path, largest height above valley: {path_excess:.2f} meV/f.u.")

# Shifted grids against the leading-order error interval.
curvature = np.array(hessian(*zero["saddle"], 0, 0), float)
lower = -max(-curvature[0, 0], -curvature[1, 1]) / 8
upper = zero["saddle_eig"][1] / 4
print(f"saddle E_pp, E_ss: {curvature[0, 0]:.1f}, {curvature[1, 1]:.1f} meV/f.u.")
print("saddle eigenvalues:", np.round(zero["saddle_eig"], 1).tolist(), "meV/f.u.")
for h in (0.02, 0.01, 0.005):
    errors = []
    for _ in range(6):
        p, s = make_grid(h, rng.random(2))
        values = energy(p, s)
        ends = lowest_node(values, p < -0.7), lowest_node(values, p > 0.7)
        errors.append(connect_wells(values, *ends)[0] - zero["top"])
    slack = 1 + 10 * h     # room for the next order in h
    assert lower * h**2 * slack <= min(errors)
    assert max(errors) <= upper * h**2 * slack
    print(f"h={h:.3f} errors: {min(errors):.5f} to {max(errors):.5f} meV/f.u.")
    print(f"  interval: {lower * h**2:.5f} to {upper * h**2:.5f} meV/f.u.")

# Applied field, intermediate well and slope of the barrier.
print(f"field energy P*V: {FORCE_PER_FIELD:.3f} meV/f.u. per MV/cm")
for field in (1.0, 2.0, FIELD):
    biased = search(field)
    assert abs(biased["barrier"] - valley_barrier(field)) < 1e-7
    print(f"barrier at {field:.0f} MV/cm: {biased['barrier']:.2f} meV/f.u.")
slope = -FORCE_PER_FIELD * (biased["saddle"][0] - biased["well"][0])
difference = (search(FIELD + 0.05)["barrier"] - search(FIELD - 0.05)["barrier"]) / 0.1
assert abs(slope - difference) < 1e-3
middle = lowest_node(biased["values"], np.abs(biased["p"]) < 0.3)
first = connect_wells(biased["values"], biased["start"], middle)[0]
second = connect_wells(biased["values"], middle, biased["goal"])[0]
assert max(first, second) == biased["level"] and first > second
well_energy = biased["top"] - biased["barrier"]
print(f"well p at 3 MV/cm: {biased['well'][0]:.4f}")
print(f"saddle p at 3 MV/cm: {biased['saddle'][0]:.4f}")
print(f"barrier slope at 3 MV/cm: {slope:.3f} meV/f.u. per MV/cm")
print(f"first pass above start: {first - well_energy:.2f} meV/f.u.")
print(f"second pass above start: {second - well_energy:.2f} meV/f.u.")

# Loss of the starting well, checked by two-dimensional gradient flow.
valley = valley_polynomial()
turns = real_roots(valley.deriv(2))
turn = turns[0]
switch_force = valley.deriv()(turn)
for factor, stays in ((0.98, True), (1.02, False)):
    flow = solve_ivp(lambda t, y: -np.array(gradient(*y, factor * switch_force, 0)),
                     (0, 5), (-1.0, -1.0), method="LSODA", rtol=1e-8, atol=1e-10)
    assert flow.success and (flow.y[0, -1] < -0.5) == stays
switch_field = switch_force / FORCE_PER_FIELD
breakdown = 5.0            # MV/cm, rough
assert switch_field > breakdown
print(f"uniform switching field: {switch_field:.1f} MV/cm, at p={turn:.3f}")
print(f"rough breakdown field: {breakdown:.0f} MV/cm")

# Depolarization: film and interface layer under short-circuited electrodes.
film, layer, eps_film, eps_layer = 10.0, 0.5, 30.0, 20.0
p_si = POLARIZATION * 1e-2
field_film = -p_si * layer / (const.epsilon_0 * (eps_layer * film + eps_film * layer))
field_layer = -field_film * film / layer
stored = const.epsilon_0 / 2 * (eps_film * field_film**2 * film
                                + eps_layer * field_layer**2 * layer)
assert abs(stored / (-p_si * field_film * film / 2) - 1) < 1e-12
depol_quad = stored / film * VOLUME * 1e-27 / MEV
depol = search(FIELD, depol_quad)
assert abs(depol["barrier"] - valley_barrier(FIELD, depol_quad)) < 1e-7
print(f"film, layer: {film:.0f}, {layer:.1f} nm; permittivities: {eps_film:.0f}, {eps_layer:.0f}")
print(f"depolarizing field: {-field_film * 1e-8:.2f} MV/cm")
print(f"depolarization energy at p=1: {depol_quad:.2f} meV/f.u.")
print(f"3 MV/cm barrier with depolarization: {depol['barrier']:.2f} meV/f.u.")

# Thermal stabilization of p=0 relative to p=1, linear in temperature.
# At zero field p=0 and p=1 are level at the Curie value, but the polar minimum
# shifts and still lies lower there; it meets p=0 only near 840 K.
temperature, curie = 300.0, 800.0       # K; the Curie value is rough
thermal_quad = T_HEIGHT * temperature / curie
thermal = search(FIELD, thermal_quad)
assert abs(thermal["barrier"] - valley_barrier(FIELD, thermal_quad)) < 1e-7
print(f"use and rough Curie temperature: {temperature:.0f}, {curie:.0f} K")
print(f"thermal lowering of p=0: {thermal_quad:.1f} meV/f.u.")
print(f"3 MV/cm barrier with thermal term: {thermal['barrier']:.2f} meV/f.u.")

# Tunnelling and coherent size; one moving oxygen per f.u. in either mode.
shift_nm, mass = 0.05, 16 * const.atomic_mass
unit_stiffness = MEV / (shift_nm * 1e-9)**2
omega_top = np.sqrt(-biased["saddle_eig"][0] * unit_stiffness / mass)
attempt = np.sqrt(biased["well_eig"][0] * unit_stiffness / mass) / (2 * np.pi)
crossover = const.hbar * omega_top / (2 * np.pi * const.k)
wigner = 1 + (const.hbar * omega_top / (const.k * temperature))**2 / 24
thermal_energy = const.k * temperature / MEV
pulse = 100.0              # ns
coherent = thermal_energy * np.log(attempt * pulse * 1e-9) / biased["barrier"]
cube_units = film**3 / VOLUME
assert crossover < temperature and coherent < cube_units
print(f"rough oxygen shift: {shift_nm:.2f} nm; mass: {mass / const.atomic_mass:.0f} u")
print(f"tunnelling crossover: {crossover:.1f} K; rate factor at 300 K: {wigner:.3f}")
print(f"attempt frequency: {attempt * 1e-12:.2f} THz; kT: {thermal_energy:.2f} meV")
print(f"coherent f.u. able to cross in {pulse:.0f} ns: {coherent:.2f}")
print(f"f.u. in a 10 nm cube: {cube_units:.0f}")
print("no test failed")
```

Output:

```
hand grid rows: [[5, 2, 6], [4, 7, 3], [0, 8, 1]]
hand sets after each addition: [1, 2, 3, 3, 3, 2, 1]
hand path energies: [0, 4, 5, 2, 6, 3, 1]
hand minimax level: 6; column bound: 2
T, c, K: 80, 400, 400 meV/f.u.
polarization: 50 uC/cm2; volume: 0.033 nm3/f.u.
grid spacing: 0.01; nodes: 89600; added: 16102
zero-field grid level: 102.4047 meV/f.u.
zero-field bottleneck node p, s: -0.4463, -0.0839
zero-field saddle p, s: -0.4472, -0.0894
zero-field barrier: 102.4000 meV/f.u.
zero-field barrier: 9.88 kJ/mol
straight-line barrier: 129.40 meV/f.u.
forest path, largest height above valley: 33.79 meV/f.u.
saddle E_pp, E_ss: -624.0, 400.0 meV/f.u.
saddle eigenvalues: [-677.5, 453.5] meV/f.u.
h=0.020 errors: -0.00187 to 0.01639 meV/f.u.
  interval: -0.03120 to 0.04535 meV/f.u.
h=0.010 errors: -0.00236 to 0.00255 meV/f.u.
  interval: -0.00780 to 0.01134 meV/f.u.
h=0.005 errors: -0.00099 to 0.00102 meV/f.u.
  interval: -0.00195 to 0.00283 meV/f.u.
field energy P*V: 10.298 meV/f.u. per MV/cm
barrier at 1 MV/cm: 96.79 meV/f.u.
barrier at 2 MV/cm: 91.34 meV/f.u.
barrier at 3 MV/cm: 86.04 meV/f.u.
well p at 3 MV/cm: -0.9917
saddle p at 3 MV/cm: -0.4845
barrier slope at 3 MV/cm: -5.223 meV/f.u. per MV/cm
first pass above start: 86.04 meV/f.u.
second pass above start: 58.48 meV/f.u.
uniform switching field: 29.6 MV/cm, at p=-0.812
rough breakdown field: 5 MV/cm
film, layer: 10, 0.5 nm; permittivities: 30, 20
depolarizing field: 1.31 MV/cm
depolarization energy at p=1: 6.76 meV/f.u.
3 MV/cm barrier with depolarization: 81.02 meV/f.u.
use and rough Curie temperature: 300, 800 K
thermal lowering of p=0: 30.0 meV/f.u.
3 MV/cm barrier with thermal term: 64.58 meV/f.u.
rough oxygen shift: 0.05 nm; mass: 16 u
tunnelling crossover: 52.0 K; rate factor at 300 K: 1.049
attempt frequency: 3.47 THz; kT: 25.85 meV
coherent f.u. able to cross in 100 ns: 3.83
f.u. in a 10 nm cube: 30303
no test failed
```
